# Low-energy scattering of channel electrons by a hard disk: test program

```python
"""Low-energy scattering by an impenetrable disk in two dimensions.

Result under test: the total cross-section (a length) is
    lam = pi^2 / (k * (L^2 + pi^2/4)),  L = ln(k a / 2) + Euler gamma,
which tends to pi^2 / (k ln^2(k a)) as k a -> 0.
k: wave number, a: disk radius, lam_tr: cross-section weighted by
(1 - cos angle), c_m: amplitude of the outgoing wave of angular order m.
Dimensionless products k*lam depend on k*a only.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import jv, jvp, hankel1, h1vp, iv, ivp, j0, y0

pi = np.pi
gamma = np.euler_gamma


def wave_coefficients(ka, cut=12, barrier=None):
    """c_m for m=-cut..cut; barrier = 2 m V0 a^2 / hbar^2, None = hard."""
    ka = np.asarray(ka, dtype=float)
    m = np.abs(np.arange(-cut, cut + 1)).reshape((-1,) + (1,) * ka.ndim)
    if barrier is None:
        return jv(m, ka) / hankel1(m, ka)
    inner = np.sqrt(barrier - ka**2)
    slope = inner * ivp(m, inner) / iv(m, inner)
    top = ka * jvp(m, ka) - slope * jv(m, ka)
    return top / (ka * h1vp(m, ka) - slope * hankel1(m, ka))


def k_lengths(ka, cut=12, barrier=None):
    """Return k*lam and k*lam_tr from the sum over angular orders."""
    c = wave_coefficients(ka, cut, barrier)
    total = np.sum(np.abs(c)**2, axis=0)
    overlap = np.sum((c[:-1] * np.conj(c[1:])).real, axis=0)
    return 4 * total, 4 * (total - overlap)


def log_term(ka):
    return np.log(ka / 2) + gamma


def k_length_swave(ka):
    return pi**2 / (log_term(ka)**2 + pi**2 / 4)


def k_length_leading(ka):
    return pi**2 / np.log(ka)**2


# ---- Full wave from point sources inside the disk (no partial waves) ----
def far_field(ka, n_source=48, n_angle=360):
    """Far-field amplitude for a = 1, and residual on the boundary."""
    t_src = 2 * pi * np.arange(n_source) / n_source
    src = 0.5 * np.exp(1j * t_src)
    edge = np.exp(2j * pi * np.arange(2 * n_source) / (2 * n_source))
    matrix = hankel1(0, ka * np.abs(edge[:, None] - src[None, :]))
    q = np.linalg.lstsq(matrix, -np.exp(1j * ka * edge.real), rcond=None)[0]
    check = np.exp(1j * (0.0123 + 2 * pi * np.arange(101) / 101))
    wave = hankel1(0, ka * np.abs(check[:, None] - src[None, :])) @ q
    residual = np.max(np.abs(wave + np.exp(1j * ka * check.real)))
    angle = 2 * pi * np.arange(n_angle) / n_angle
    path = np.cos(angle[:, None] - t_src[None, :]) * 0.5
    f = np.sqrt(2 / (pi * ka)) * np.exp(-1j * pi / 4)
    return angle, f * (np.exp(-1j * ka * path) @ q), residual


worst_field = 0.0
for ka in (0.02, 0.18, 1.0):
    angle, f, residual = far_field(ka)
    assert residual < 1e-6
    step = angle[1] - angle[0]
    power = np.abs(f)**2
    lam_num = np.sum(power) * step
    tr_num = np.sum(power * (1 - np.cos(angle))) * step
    lam_sum, tr_sum = k_lengths(ka) / np.array(ka)
    error = max(abs(lam_num / lam_sum - 1), abs(tr_num / tr_sum - 1))
    worst_field = max(worst_field, error)
    assert error < 1e-5
    forward = -np.sqrt(8 * pi / ka) * (np.exp(1j * pi / 4) * f[0]).real
    assert abs(forward / lam_num - 1) < 1e-5
    # collision operator acting on a cosine-shaped distribution
    for i in (0, 37, 200):
        rate = power[(i - np.arange(angle.size)) % angle.size]
        loss = np.sum(rate * (np.cos(angle[i]) - np.cos(angle))) * step
        assert abs(loss - tr_sum * np.cos(angle[i])) < 1e-5 * tr_sum


# ---- Radial equation integrated directly (no Bessel functions) ----
def sine_squared_radial(ka, barrier=None):
    """sin^2 of the s-wave phase shift; radius in units of a."""
    def equation(strength):
        return lambda x, y: [y[1], -y[1] / x - (ka**2 - strength) * y[0]]
    opts = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    start = [0.0, 1.0]
    if barrier is not None:
        inside = solve_ivp(equation(barrier), (1e-6, 1), [1.0, 0.0], **opts)
        start = inside.y[:, -1]
    end = 200 / ka
    outside = solve_ivp(equation(0.0), (1, end), start, **opts)
    psi, dpsi = outside.y[:, -1]
    phase = np.arctan2(-(dpsi + psi / (2 * end)) / ka, psi)
    z = ka * end
    return np.sin(phase - (z - pi / 4 - 1 / (8 * z)))**2


worst_radial = 0.0
for ka in (1e-4, 1e-3, 1e-2):
    error = abs(4 * sine_squared_radial(ka) / k_length_swave(ka) - 1)
    worst_radial = max(worst_radial, error)
    assert error < 1e-3

# ---- Limits: higher waves, transport length, slow logarithmic limit ----
z = 0.01
c = wave_coefficients(z)
higher = np.sum(np.abs(c)**2) - np.abs(c[12])**2
assert abs(higher / (pi**2 * z**4 / 8) - 1) < 0.01
k_tot, k_tr = k_lengths(z)
assert abs((1 - k_tr / k_tot) / (z**2 * abs(log_term(z))) - 1) < 0.01
z = 1e-300
exact_tiny = 4 * j0(z)**2 / (j0(z)**2 + y0(z)**2)
excess = k_length_leading(z) / exact_tiny - 1
assert abs(excess) < 1e-3
assert abs(excess * abs(np.log(z)) - 2 * (np.log(2) - gamma)) < 5e-3
log_ten = brentq(lambda s: k_length_leading(np.exp(s))
                 / k_lengths(np.exp(s))[0] - 1.1, -12, -3)

# ---- Example: pinholes in a thin silicon film, SI units inside ----
hbar, e, kb = const.hbar, const.e, const.k
mass_ratio, mass_normal = 0.19, 0.92
mass = mass_ratio * const.m_e
radius, film, oxide = 1e-9, 5e-9, 1e-9
temperature, defects, carriers = 77.0, 1e15, 1e13
barrier_ev = 3.0
barrier = 2 * mass * barrier_ev * e * radius**2 / hbar**2


def thermal_k(temp):
    return np.sqrt(2 * mass * kb * temp) / hbar


def mobility(k_length, temp=temperature, extra_rate=0.0):
    """Thermal mean with energy = s^2 kT; returns cm^2/(V s)."""
    ka_t = thermal_k(temp) * radius

    def integrand(s):
        rate = defects * hbar * k_length(s * ka_t) / mass + extra_rate
        return 2 * s**3 * np.exp(-s * s) / rate
    return 1e4 * e / mass * quad(integrand, 0, 6.5, limit=200)[0]


def hard_transport(ka):
    return k_lengths(ka)[1]


k = thermal_k(temperature)
ka = k * radius
k_tot, k_tr = k_lengths(ka)
cut_shift = abs(k_lengths(ka, cut=6)[1] / k_tr - 1)
assert cut_shift < 1e-8
to_nm = 1e9 / k
mu_hard = mobility(hard_transport)
mu_swave = mobility(k_length_swave)
mu_leading = mobility(k_length_leading)

# mobility from a sum over the momentum plane, e <v_x^2 tau> / kT
grid = -6 + 0.1 * (np.arange(120) + 0.5)
qx, qy = np.meshgrid(grid, grid)
q = np.hypot(qx, qy)
tau = mass / (defects * hbar * hard_transport(q * ka))
weight = np.exp(-q**2)
vx2 = (hbar * k * qx / mass)**2
mean = np.sum(weight * vx2 * tau) / np.sum(weight)
mu_plane = 1e4 * e * mean / (kb * temperature)
assert abs(mu_plane / mu_hard - 1) < 2e-3

# finite barrier: direct integration, effective radius, hard limit
c_soft = wave_coefficients(ka, barrier=barrier)
soft_radial = sine_squared_radial(ka, barrier)
assert abs(soft_radial / np.abs(c_soft[12])**2 - 1) < 1e-3
kappa_a = np.sqrt(barrier)
shrink = np.exp(-iv(0, kappa_a) / (kappa_a * iv(1, kappa_a)))
soft_low = k_lengths(1e-3, barrier=barrier)[0]
assert abs(soft_low / k_length_swave(1e-3 * shrink) - 1) < 1e-3
assert abs(k_lengths(ka, barrier=1e5)[0] / k_tot - 1) < 0.01
k_soft = k_lengths(ka, barrier=barrier)[0]
mu_soft = mobility(lambda s: k_lengths(s, barrier=barrier)[1])

# acoustic phonons: golden rule with classical occupation of the modes
deform_ev, density, sound = 10.0, 2330.0, 9000.0
profile = quad(lambda s: (2 * np.sin(pi * s)**2)**2, 0, 1)[0] / film
assert abs(profile * film - 1.5) < 1e-9
coupling = (deform_ev * e)**2 * kb * temperature / (density * sound**2)
states = mass / (2 * pi * hbar**2)
phonon_rate = 2 * pi / hbar * coupling * profile * states
mu_phonon = 1e4 * e / (mass * phonon_rate)
mu_both = mobility(hard_transport, extra_rate=phonon_rate)

# other neglected effects
path = k / (defects * k_tr)
eps_ox, eps_si = 3.9, 11.7
cap = const.epsilon_0 / (oxide / eps_ox + film / (2 * eps_si))
degeneracy = carriers / (4 * states * kb * temperature)
screening = e**2 * carriers / (kb * temperature * cap)
charge_strength = mass * e**2 / (cap * hbar**2)
gap = 3 * (pi * hbar / film)**2 / (2 * mass_normal * const.m_e)
mu_room = mobility(hard_transport, temp=300.0)

print(f"point-source wave vs sum, worst: {worst_field:.1e}")
print(f"radial equation vs s-wave law, worst: {worst_radial:.1e}")
for z in (1e-1, 1e-2, 1e-4, 1e-8):
    ratio = k_length_leading(z) / k_lengths(z)[0]
    ratio_s = k_length_swave(z) / k_lengths(z)[0]
    print(f"ka={z:.0e}: short/full {ratio:.4f}, s-wave/full {ratio_s:.5f}")
print(f"short law 10% too large at ka = {np.exp(log_ten):.2e}")
print(f"in-plane mass: {mass_ratio} m_e; normal: {mass_normal} m_e")
print(f"disk radius: {radius*1e9:.1f} nm; film: {film*1e9:.1f} nm")
print(f"equivalent oxide thickness: {oxide*1e9:.1f} nm")
print(f"relative permittivity: oxide {eps_ox}, silicon {eps_si}")
print(f"temperature: {temperature:.0f} K")
print(f"defect density: {defects*1e-4:.1e} cm^-2")
print(f"carrier density: {carriers*1e-4:.1e} cm^-2")
print(f"thermal energy kT: {kb*temperature/e*1e3:.3f} meV")
print(f"k at E = kT: {k*1e-9:.4f} nm^-1")
print(f"ka: {ka:.4f}; ln(ka): {np.log(ka):.4f}; L: {log_term(ka):.4f}")
print(f"lambda, short law: {k_length_leading(ka)*to_nm:.3f} nm")
print(f"lambda, s-wave law: {k_length_swave(ka)*to_nm:.3f} nm")
print(f"lambda, full sum: {k_tot*to_nm:.3f} nm")
print(f"lambda_tr, full sum: {k_tr*to_nm:.3f} nm")
print(f"s-wave upper bound 4/k: {4*to_nm:.3f} nm")
print(f"relative shift, order cut 6 to 12: {cut_shift:.1e}")
print(f"mobility, short law: {mu_leading:.0f} cm2/Vs")
print(f"mobility, s-wave law: {mu_swave:.0f} cm2/Vs")
print(f"mobility, full sum: {mu_hard:.0f} cm2/Vs")
print(f"mobility, momentum-plane sum: {mu_plane:.0f} cm2/Vs")
print(f"barrier: {barrier_ev:.1f} eV; kappa*a: {kappa_a:.3f}")
print(f"effective radius, finite barrier: {shrink*radius*1e9:.3f} nm")
print(f"lambda, finite barrier: {k_soft*to_nm:.3f} nm")
print(f"mobility, finite barrier: {mu_soft:.0f} cm2/Vs")
print(f"deformation potential: {deform_ev:.1f} eV")
print(f"mass density: {density:.0f} kg/m3; sound: {sound:.0f} m/s")
print(f"mobility, acoustic phonons alone: {mu_phonon:.0f} cm2/Vs")
print(f"mobility, defects and phonons: {mu_both:.0f} cm2/Vs")
print(f"mean free path, defects: {path*1e9:.1f} nm")
print(f"1/(k * mean free path): {1/(k*path):.4f}")
print(f"degeneracy n/(states*kT), spins and valleys counted: {degeneracy:.2e}")
print(f"screening e^2 n/(kT C): {screening:.2e}")
print(f"second subband gap, infinite well: {gap/e*1e3:.1f} meV")
print(f"its Boltzmann factor at 77 K: {np.exp(-gap/(kb*77)):.1e}")
print(f"its Boltzmann factor at 300 K: {np.exp(-gap/(kb*300)):.3f}")
print(f"ka at 300 K: {thermal_k(300.0)*radius:.4f}")
print(f"defect mobility at 300 K, lowest subband: {mu_room:.0f} cm2/Vs")
print(f"unit-charge strength m e^2/(C hbar^2), long waves: {charge_strength:.1f}")
print("OK")
```

Printed output:

```
point-source wave vs sum, worst: 3.6e-15
radial equation vs s-wave law, worst: 1.4e-05
ka=1e-01: short/full 1.5657, s-wave/full 0.99814
ka=1e-02: short/full 1.1673, s-wave/full 0.99999
ka=1e-04: short/full 1.0544, s-wave/full 1.00000
ka=1e-08: short/full 1.0199, s-wave/full 1.00000
short law 10% too large at ka = 1.89e-03
in-plane mass: 0.19 m_e; normal: 0.92 m_e
disk radius: 1.0 nm; film: 5.0 nm
equivalent oxide thickness: 1.0 nm
relative permittivity: oxide 3.9, silicon 11.7
temperature: 77 K
defect density: 1.0e+11 cm^-2
carrier density: 1.0e+09 cm^-2
thermal energy kT: 6.635 meV
k at E = kT: 0.1819 nm^-1
ka: 0.1819; ln(ka): -1.7043; L: -1.8202
lambda, short law: 18.680 nm
lambda, s-wave law: 9.386 nm
lambda, full sum: 9.463 nm
lambda_tr, full sum: 8.909 nm
s-wave upper bound 4/k: 21.989 nm
relative shift, order cut 6 to 12: 2.2e-16
mobility, short law: 3679 cm2/Vs
mobility, s-wave law: 8031 cm2/Vs
mobility, full sum: 8563 cm2/Vs
mobility, momentum-plane sum: 8563 cm2/Vs
barrier: 3.0 eV; kappa*a: 3.868
effective radius, finite barrier: 0.740 nm
lambda, finite barrier: 7.816 nm
mobility, finite barrier: 10121 cm2/Vs
deformation potential: 10.0 eV
mass density: 2330 kg/m3; sound: 9000 m/s
mobility, acoustic phonons alone: 14460 cm2/Vs
mobility, defects and phonons: 5310 cm2/Vs
mean free path, defects: 112.3 nm
1/(k * mean free path): 0.0490
degeneracy n/(states*kT), spins and valleys counted: 9.49e-04
screening e^2 n/(kT C): 1.28e-02
second subband gap, infinite well: 49.0 meV
its Boltzmann factor at 77 K: 6.2e-04
its Boltzmann factor at 300 K: 0.150
ka at 300 K: 0.3591
defect mobility at 300 K, lowest subband: 5920 cm2/Vs
unit-charge strength m e^2/(C hbar^2), long waves: 21.2
OK
```
